# The Nonrelativistic Coulomb Spectrum from the so(2,1) Algebra: verification in Python

```python
# so(2,1) for the nonrelativistic hydrogenic atom, H = p^2/2 - Z/r (hbar = mu = 1).
# T1 = (r p^2 - r)/2, T2 = r.p - i, T3 = (r p^2 + r)/2, T+- = T1 +- i T2.
# Under test: [T1,T2]=-iT3, [T2,T3]=iT1, [T3,T1]=iT2, T3^2-T1^2-T2^2 = L^2;
# Hermiticity for weight d^3r/r; spec T3 = l+1, l+2, ...; the tilt exp(i theta T2),
# e^theta = kappa = sqrt(-2E), turns r(H-E) into kappa T3 - Z, so E = -Z^2/(2 n^2).
# Polynomials are dictionaries {exponent(s): coefficient}; {} is the zero polynomial.
import numpy as np, sympy as sp, mpmath as mp
from fractions import Fraction as Fr
from math import factorial
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.constants import physical_constants as pc, h as planck, c as clight, e as qe
from sympy.physics.hydrogen import R_nl

def lin(*pairs):                     # linear combination sum of coefficient*polynomial
    out = {}
    for cf, g in pairs:
        for k, v in g.items(): out[k] = out.get(k, 0) + cf*v
    return {k: v for k, v in out.items() if v != 0}

# ---- Cartesian identities on g*exp(k.x); exponents of (x, y, z, R, k1, k2, k3), R = |x|.
# Coefficients are small dyadic complex numbers, so floating point is exact here.
def sh(g, i, m=1): return {k[:i] + (k[i]+m,) + k[i+1:]: v for k, v in g.items()}
def dc(g, i):
    plain = sh({k: v*k[i] for k, v in g.items() if k[i]}, i, -1)
    via_R = sh(sh({k: v*k[3] for k, v in g.items() if k[3]}, 3, -2), i)
    return lin((1, plain), (1, via_R), (1, sh(g, 4+i)))
def p2(g): return lin(*[(-1, dc(dc(g, i), i)) for i in range(3)])
def euler(g): return lin(*[(1, sh(dc(g, i), i)) for i in range(3)])
def C1(g): return sh(lin((0.5, p2(g)), (-0.5, g)), 3)
def C2(g): return lin((-1j, euler(g)), (-1j, g))
def C3(g): return sh(lin((0.5, p2(g)), (0.5, g)), 3)
def Lc(g, a):
    b, c = (a+1) % 3, (a+2) % 3
    return lin((-1j, sh(dc(g, c), b)), (1j, sh(dc(g, b), c)))
def L2(g): return lin(*[(1, Lc(Lc(g, a), a)) for a in range(3)])
def vanishes(*pairs):                # zero after using R^2 = x^2 + y^2 + z^2
    g = sh(lin(*pairs), 3, 6)
    assert all(k[3] >= 0 for k in g)
    while any(k[3] >= 2 for k in g):
        low = {k: v for k, v in g.items() if k[3] < 2}
        high = sh({k: v for k, v in g.items() if k[3] >= 2}, 3, -2)
        g = lin((1, low), *[(1, sh(high, i, 2)) for i in range(3)])
    return not g
one = {(0,)*7: 1}
def comm(F, G): return lin((1, F(G(one))), (-1, G(F(one))))
assert vanishes((1, comm(C1, C2)), (1j, C3(one)))
assert vanishes((1, comm(C2, C3)), (-1j, C1(one)))
assert vanishes((1, comm(C3, C1)), (-1j, C2(one)))
assert not vanishes((1, comm(C3, C1)), (-1, euler(one)))   # i*(r.p) alone does not close
for F in (C1, C2, C3):
    for a in range(3):
        assert vanishes((1, comm(F, lambda g: Lc(g, a))))
L2o, T3o, T33o = L2(one), C3(one), C3(C3(one))
assert vanishes((1, sh(p2(one), 3, 2)), (-1, L2o), (1, euler(euler(one))), (1, euler(one)))
assert vanishes((1, T33o), (-1, C1(C1(one))), (-1, C2(C2(one))), (-1, L2o))
Cp = lambda g: lin((1, C1(g)), (1j, C2(g)))
Cm = lambda g: lin((1, C1(g)), (-1j, C2(g)))
assert vanishes((1, comm(C3, Cp)), (-1, Cp(one)))
assert vanishes((1, comm(C3, Cm)), (1, Cm(one)))
assert vanishes((1, Cp(Cm(one))), (-1, T33o), (1, T3o), (1, L2o))
assert vanishes((1, Cm(Cp(one))), (-1, T33o), (-1, T3o), (1, L2o))

# ---- radial functions g(r)*exp(-a r) with rational coefficients; S = i T2 is real ----
half = Fr(1, 2)
def rp(g, m): return {p+m: v for p, v in g.items()}
def d(g, a): return lin((1, {p-1: p*v for p, v in g.items()}), (-a, g))
def P2(g, a, l): return lin((-1, d(d(g, a), a)), (-2, rp(d(g, a), -1)), (l*(l+1), rp(g, -2)))
def T1(g, a, l): return rp(lin((half, P2(g, a, l)), (-half, g)), 1)
def S(g, a, l): return lin((1, rp(d(g, a), 1)), (1, g))
def T3(g, a, l): return rp(lin((half, P2(g, a, l)), (half, g)), 1)
def Tp(g, a, l): return lin((1, T1(g, a, l)), (1, S(g, a, l)))
def Tm(g, a, l): return lin((1, T1(g, a, l)), (-1, S(g, a, l)))
def inner(g1, a1, g2, a2, w):        # integral of f1 f2 r^w dr
    prod = lin(*[(v, rp(g2, p+w)) for p, v in g1.items()])
    assert all(p >= 0 for p in prod)
    return sum(v*factorial(p)/Fr(a1+a2)**(p+1) for p, v in prod.items())
def tilt(g, a, s): return {p: v*s**(p+1) for p, v in g.items()}, s*a   # f -> s f(s r)
def at(g, x): return sum(v*x**p for p, v in g.items())
rat = lambda q: sp.Rational(q.numerator, q.denominator)

for l in (0, 1, 2):
    g1, g2 = {l: Fr(1), l+1: Fr(2)}, {l: Fr(3), l+2: Fr(-1)}
    for T, sign in ((T1, 1), (S, -1), (T3, 1)):     # T2 Hermitian <=> S antisymmetric
        for w, herm in ((1, True), (2, False)):
            gap = inner(g1, 1, T(g2, half, l), half, w) - sign*inner(T(g1, 1, l), 1, g2, half, w)
            assert (gap == 0) == herm
    grad = inner(d(g2, half), half, d(g2, half), half, 2) + inner(g2, half, g2, half, 2)
    grad += l*(l+1)*inner(g2, half, g2, half, 0)
    assert inner(g2, half, T3(g2, half, l), half, 1) == grad/2
    bad = {-l-1: Fr(1)}          # rejected root k = -l: solves the equations, norm diverges
    assert lin((1, T3(bad, 1, l)), (l, bad)) == {} and Tm(bad, 1, l) == {}
    assert 2*min(bad) + 1 <= -1

def ladder(l, M):
    out = [{l: Fr(1)}]
    for _ in range(M): out.append(Tp(out[-1], 1, l))
    return out
xs = sp.Symbol('x'); phi = {}        # phi[n, l] = (polynomial, squared norm)
for l in (0, 1, 2):
    gs = ladder(l, 4); assert Tm(gs[0], 1, l) == {}
    for m, g in enumerate(gs):
        n = l + 1 + m
        assert lin((1, T3(g, 1, l)), (-n, g)) == {}
        lag = sp.Poly(sp.assoc_laguerre(m, 2*l+1, xs), xs).all_coeffs()[::-1]
        assert g == {l+j: factorial(m)*2**j*Fr(int(q.p), int(q.q)) for j, q in enumerate(lag)}
        nrm = inner(g, 1, g, 1, 1); up = Tp(g, 1, l); t1 = T1(g, 1, l)
        assert inner(up, 1, up, 1, 1)/nrm == n*(n+1) - l*(l+1)
        assert inner(t1, 1, t1, 1, 1)/nrm == Fr(n*n - l*(l+1), 2)
        phi[n, l] = (g, nrm)
    for n in range(l+1, l+5):
        ov = inner(phi[n+1, l][0], 1, phi[n, l][0], 1, 2)
        assert ov < 0 and ov**2/(phi[n+1, l][1]*phi[n, l][1]) == Fr(n*(n+1) - l*(l+1), 4)
ftest = {2: Fr(1)}                   # Parseval for r^2 exp(-r/2), l = 1
pars = sum(inner(g, 1, ftest, half, 1)**2/inner(g, 1, g, 1, 1) for g in ladder(1, 24))
assert abs(float(pars/inner(ftest, half, ftest, half, 1) - 1)) < 1e-12

# tilt: exponential series against dilation, unitarity, conjugation law
th, r0, g, ser = Fr(-2, 5), Fr(13, 10), {1: Fr(1)}, Fr(0)
for j in range(40):
    ser += th**j/factorial(j)*at(g, r0); g = S(g, 1, 1)
s0 = sp.exp(rat(th))
assert abs(sp.N(rat(ser)*sp.exp(-rat(r0)) - s0**2*rat(r0)*sp.exp(-s0*rat(r0)), 40)) < 1e-20
g = {2: Fr(1), 3: Fr(5)}
for s, a in ((Fr(1, 3), Fr(1)), (Fr(7, 5), Fr(2, 3)), (Fr(11, 2), Fr(9, 4)), (Fr(3, 13), Fr(5, 7))):
    ch, shy = (s + 1/s)/2, (s - 1/s)/2
    gt, ta = tilt(g, a, s)
    assert inner(gt, ta, gt, ta, 1) == inner(g, a, g, a, 1)
    for Ta, Tb in ((T3, T1), (T1, T3)):
        back = tilt(Ta(gt, ta, 2), ta, 1/s)[0]
        assert lin((1, back), (-ch, Ta(g, a, 2)), (-shy, Tb(g, a, 2))) == {}

# physical states from tilted Sturmians; pref is the squared prefactor (Z/n^2)/norm^2
for Z in (Fr(1), Fr(17, 10)):
    psi = {}
    for (n, l), (g, nrm) in phi.items():
        if n > 4: continue
        gt, kap = tilt(g, 1, Z/n); pref = Z/n**2/nrm; psi[n, l] = (gt, kap)
        assert lin((half, P2(gt, kap, l)), (-Z, rp(gt, -1)), (Z**2/(2*n*n), gt)) == {}
        for w, val in ((2, 1), (1, Z/n**2), (3, (3*n*n - l*(l+1))/(2*Z))):
            assert pref*inner(gt, kap, gt, kap, w) == val
        x1 = Fr(7, 5)
        mine = sp.sqrt(rat(pref))*rat(at(gt, x1))*sp.exp(-rat(kap*x1))
        assert abs(sp.N(mine, 35) - sp.N(R_nl(n, l, rat(x1), rat(Z)), 35)) < 1e-25
        if (n-1, l) in psi:
            assert inner(gt, kap, *psi[n-1, l], 2) == 0

# positive energy: T1 has a bounded regular solution for arbitrary real eigenvalue t
mp.mp.dps = 30
for t in (0.37, -1.3):
    F = lambda x: mp.coulombf(1, -t, x)
    x0 = mp.mpf('2.3')
    assert abs(x0/2*(-mp.diff(F, x0, 2) + 2*F(x0)/x0**2 - F(x0)) - t*F(x0)) < 1e-12
    amp = max(abs(F(80 + 0.4*j)) for j in range(9))
    assert 0.9 < amp < 1.05

# ---- finite differences on u = r R, h^2 error removed by Richardson extrapolation ----
def fd_weighted(l, E, hh, box):      # eigenvalues of r (p^2/2 - E)
    x = hh*np.arange(1, round(box/hh))
    return eigh_tridiagonal(x*(1/hh**2 - E + l*(l+1)/(2*x*x)),
        -np.sqrt(x[:-1]*x[1:])/(2*hh**2), eigvals_only=True, select='i', select_range=(0, 3))
def fd_H(l, Z, hh, cnt, box=150.0):  # energies, <r>, first node of the second state
    x = hh*np.arange(1, round(box/hh)); off = -1/(2*hh**2)
    dg = 1/hh**2 + l*(l+1)/(2*x*x) - Z/x
    w = eigh_tridiagonal(dg, off*np.ones(len(x)-1), eigvals_only=True,
                         select='i', select_range=(0, cnt-1))
    vec = []
    for e in w:                      # inverse iteration just below each eigenvalue
        band = np.full((3, len(x)), off); band[1] = dg - (e - 1e-7)
        u = np.ones(len(x))
        for _ in range(3):
            u = solve_banded((1, 1), band, u); u /= np.linalg.norm(u)
        vec.append(u)
    u = vec[1]; j = np.nonzero(u[:-1]*u[1:] < 0)[0][0]
    return w, np.array([x @ v**2 for v in vec]), x[j] - u[j]*hh/(u[j+1] - u[j])
rich = lambda coarse, fine: (4*fine - coarse)/3
specT3, specE, FD, E_off = {}, {}, {}, -0.3
for l in (0, 1, 2):
    ns = np.arange(l+1, l+5)
    specT3[l] = rich(fd_weighted(l, -0.5, 0.01, 60), fd_weighted(l, -0.5, 0.005, 60))
    specE[l] = rich(fd_weighted(l, E_off, 0.01, 80), fd_weighted(l, E_off, 0.005, 80))
    assert np.allclose(specT3[l], ns, rtol=1e-6, atol=0)
    assert np.allclose(specE[l], np.sqrt(-2*E_off)*ns, rtol=1e-6, atol=0)
    for Z in (1, 2):
        A_, B_ = fd_H(l, Z, 0.01, 4-l), fd_H(l, Z, 0.005, 4-l)
        FD[Z, l] = (rich(A_[0], B_[0]), rich(A_[1], B_[1]), B_[2])
        nn = np.arange(l+1, 5)
        assert np.allclose(FD[Z, l][0], -Z*Z/(2.0*nn**2), rtol=1e-6, atol=0)
        assert np.allclose(FD[Z, l][1], (3*nn**2 - l*(l+1))/(2.0*Z), rtol=1e-6, atol=0)

# ---- printed results ----
fmt = lambda v: " ".join(f"{q:.6f}" for q in v)
for l in (0, 1, 2): print(f"FD spectrum of T3, l={l}: {fmt(specT3[l])}")
print(f"trial E = {E_off} E_mu, kappa = {np.sqrt(-2*E_off):.6f} 1/a_mu")
print(f"FD spectrum of r(p^2/2-E), l=1: {fmt(specE[1])}")
n, l = 3, 1; (g0, N0), (g1, N1) = phi[2, 1], phi[3, 1]; t1 = T1(g1, 1, l)
print(f"3p: Casimir l(l+1) = {l*(l+1)}, lowest weight k = {T3(g0, 1, l)[l]/g0[l]}")
print(f"3p: T+ (r e^-r) = (({g1[1]}) r + ({g1[2]}) r^2) e^-r")
print(f"3p: norm^2 of r e^-r = {N0}, of raised state = {N1}")
print(f"3p: ladder factor = {N1/N0}")
print(f"3p: (T1^2) = {inner(t1,1,t1,1,1)/N1}, (r) = {inner(g1,1,g1,1,2)/N1}, "
      f"(r^2) = {inner(g1,1,g1,1,3)/N1}")
print(f"Sturmian overlap (phi_3p, r phi_2p) = {float(inner(g1,1,g0,1,2))/np.sqrt(float(N0*N1)):.6f}")
node0 = float(-g1[1]/g1[2])
print(f"3p: node of untilted Sturmian at r = {node0:.1f} (dimensionless)")
Eh = pc['Hartree energy in eV'][0]; a0 = pc['Bohr radius'][0]*1e10
hc = planck*clight/qe*1e10
print(f"E_h = {Eh:.6f} eV, a0 = {a0:.6f} A, hc = {hc:.3f} eV A")
for name, Z, key in (('H', 1, 'proton-electron mass ratio'),
                     ('He+', 2, 'alpha particle-electron mass ratio')):
    M = pc[key][0]; mu = M/(1 + M); Eu, au = Eh*mu, a0/mu
    kap = Z/n; E = -kap**2/2; theta = np.log(kap); w, rm, node = FD[Z, 1]
    assert abs(np.tanh(0.5*np.log(-2*w[1])) - (E + 0.5)/(E - 0.5)) < 1e-6
    assert abs(node - node0/kap) < 1e-3
    print(f"{name}: Z = {Z}, M/m_e = {M:.3f}, mu/m_e = {mu:.8f}")
    print(f"{name}: E_mu = {Eu:.6f} eV, a_mu = {au:.6f} A")
    print(f"{name} 3p: kappa*a_mu = {kap:.6f}, kappa = {kap/au:.6f} 1/A")
    print(f"{name} 3p: theta = {theta:.6f}, tanh(theta) = {np.tanh(theta):.6f}")
    print(f"{name} 3p: E/E_mu = {E:.6f}, 1/2-E = {0.5-E:.6f}, 1/2+E = {0.5+E:.6f}")
    print(f"{name} 3p: state prefactor sqrt(Z)/n = {np.sqrt(Z)/n:.6f}")
    En = [-Z*Z/(2*q*q)*Eu for q in (1, 2, 3)]
    print(f"{name}: E1 E2 E3 algebra = {fmt(En)} eV")
    print(f"{name}: E1 E2 E3 FD, l=0 = {fmt(FD[Z, 0][0][:3]*Eu)} eV")
    print(f"{name} 3p: E FD, l=1 = {w[1]*Eu:.6f} eV")
    print(f"{name} 3p: <r> = {(3*n*n-l*(l+1))/(2*Z)*au:.5f} A, FD {rm[1]*au:.5f} A")
    print(f"{name} 3p: <1/r> = {Z/n**2/au:.6f} 1/A")
    print(f"{name} 3p: node = {node0/kap*au:.4f} A, FD {node*au:.4f} A")
    print(f"{name}: 3->2 photon = {En[2]-En[1]:.6f} eV = {hc/(En[2]-En[1]):.2f} A (vacuum)")
print("every check passed")
```

Printed output:

```
FD spectrum of T3, l=0: 1.000000 2.000000 3.000000 4.000000
FD spectrum of T3, l=1: 2.000000 3.000000 4.000000 5.000000
FD spectrum of T3, l=2: 3.000000 4.000000 5.000000 6.000000
trial E = -0.3 E_mu, kappa = 0.774597 1/a_mu
FD spectrum of r(p^2/2-E), l=1: 1.549193 2.323790 3.098387 3.872983
3p: Casimir l(l+1) = 2, lowest weight k = 2
3p: T+ (r e^-r) = ((4) r + (-2) r^2) e^-r
3p: norm^2 of r e^-r = 3/8, of raised state = 3/2
3p: ladder factor = 4
3p: (T1^2) = 7/2, (r) = 3, (r^2) = 25/2
Sturmian overlap (phi_3p, r phi_2p) = -1.000000
3p: node of untilted Sturmian at r = 2.0 (dimensionless)
E_h = 27.211386 eV, a0 = 0.529177 A, hc = 12398.420 eV A
H: Z = 1, M/m_e = 1836.153, mu/m_e = 0.99945568
H: E_mu = 27.196575 eV, a_mu = 0.529465 A
H 3p: kappa*a_mu = 0.333333, kappa = 0.629566 1/A
H 3p: theta = -1.098612, tanh(theta) = -0.800000
H 3p: E/E_mu = -0.055556, 1/2-E = 0.555556, 1/2+E = 0.444444
H 3p: state prefactor sqrt(Z)/n = 0.333333
H: E1 E2 E3 algebra = -13.598287 -3.399572 -1.510921 eV
H: E1 E2 E3 FD, l=0 = -13.598287 -3.399572 -1.510921 eV
H 3p: E FD, l=1 = -1.510921 eV
H 3p: <r> = 6.61832 A, FD 6.61832 A
H 3p: <1/r> = 0.209855 1/A
H 3p: node = 3.1768 A, FD 3.1768 A
H: 3->2 photon = 1.888651 eV = 6564.70 A (vacuum)
He+: Z = 2, M/m_e = 7294.300, mu/m_e = 0.99986293
He+: E_mu = 27.207656 eV, a_mu = 0.529250 A
He+ 3p: kappa*a_mu = 0.666667, kappa = 1.259645 1/A
He+ 3p: theta = -0.405465, tanh(theta) = -0.384615
He+ 3p: E/E_mu = -0.222222, 1/2-E = 0.722222, 1/2+E = 0.277778
He+ 3p: state prefactor sqrt(Z)/n = 0.471405
He+: E1 E2 E3 algebra = -54.415313 -13.603828 -6.046146 eV
He+: E1 E2 E3 FD, l=0 = -54.415312 -13.603828 -6.046146 eV
He+ 3p: E FD, l=1 = -6.046146 eV
He+ 3p: <r> = 3.30781 A, FD 3.30781 A
He+ 3p: <1/r> = 0.419882 1/A
He+ 3p: node = 1.5877 A, FD 1.5877 A
He+: 3->2 photon = 7.557682 eV = 1640.51 A (vacuum)
every check passed
```
